Conductivity anisotropy of a warped cylindrical Fermi surface

1. System and premises

Consider a doped semiconductor superlattice: identical layers stacked along z with period d. Electrons move freely within the layers and tunnel between neighbouring layers. One miniband is kept:

E(k, kz) = ħ²k²/(2m) − 2t cos(kz d), k² = kx² + ky².

Here m is the in-plane effective mass and t > 0 is the tunnelling energy. The miniband has the width 4t along kz.

Premises and conventions:

(a) The electron charge is −e, with e > 0. Each state k holds two spins, and there is one valley.
(b) kz runs over one period, −π/d ≤ kz ≤ π/d. The in-plane wave vector is unbounded.
(c) Energies are counted from E = 0, the centre of the miniband at k = 0. The Fermi energy obeys EF > 2t.
(d) Scattering relaxes the occupation to equilibrium with one constant time τ, the same for all states.
(e) The electric field F is uniform, static and weak. The response is taken to first order in F, and then T → 0. There is no magnetic field.

Wanted: σ_xx (current in the layers), σ_zz (current across them) and their ratio.

2. The Fermi surface

Write θ = kz d, so that −π ≤ θ ≤ π. Setting E = EF gives the radius of the Fermi surface at height θ:

k_S(θ)² = (2m/ħ²)(EF + 2t cos θ).

Since EF > 2t, the right side is positive for every θ. The surface is therefore a cylinder, open along kz, whose radius varies with θ.

Define kF by

EF = ħ²kF²/(2m).

This kF is the radius at θ = ±π/2, where cos θ = 0. It is also the root-mean-square radius, because cos θ averages to zero over a period:

⟨k_S²⟩ = 2m EF/ħ² = kF².

Define further the in-plane velocity vF = ħkF/m and the length l = vF τ.

The electron density follows from the enclosed volume. The cross-section at height θ has the area πk_S², and dkz = dθ/d:

n = [2/(2π)³] (1/d) ∫ πk_S(θ)² dθ
  = [2/(2π)³] (1/d) · π kF² · 2π
  = kF²/(2πd).

The warping has dropped out of n at fixed EF.

3. Boltzmann equation with constant τ

The field drives each wave vector according to

ħ dk/dt = −eF,

where k now stands for the full vector (kx, ky, kz). The steady, uniform Boltzmann equation is

−(e/ħ) F·∇f = −(f − f0)/τ,

with ∇ acting on k and f0 the Fermi function. Solve for the deviation:

f − f0 = (eτ/ħ) F·∇f.

The right side already carries one factor F. To first order, f may be replaced there by f0. Since f0 depends on k through E, and the group velocity is v = ∇E/ħ,

∇f0 = ħv ∂f0/∂E.

Hence the first-order deviation is

f1 = eτ (F·v) ∂f0/∂E.

Because E(−k) = E(k), the velocity is odd in k and f1 is odd too. Its integral over k vanishes, so the density is unchanged and f0 keeps its Fermi energy.

The current density is

j = −e · [2/(2π)³] ∫ v (f0 + f1) d³k.

The f0 part vanishes because v is odd and f0 is even. The f1 part gives j_i = Σ_j σ_ij F_j with

σ_ij = [e²τ/(4π³)] ∫ v_i v_j (−∂f0/∂E) d³k.

For T → 0 the factor −∂f0/∂E becomes δ(E − EF):

σ_ij = [e²τ/(4π³)] ∫ v_i v_j δ(E − EF) d³k.

4. Reduction to an average over two angles

Use polar coordinates (k, φ) in the plane, and replace k by the in-plane kinetic energy s:

s = ħ²k²/(2m), ds = (ħ²/m) k dk.

The volume element becomes

d³k = k dk dφ dkz = (m/ħ²) ds dφ (dθ/d).

At fixed θ the delta function is δ(s − EF − 2t cos θ). Its root is

s = EF + 2t cos θ,

which is positive by premise (c) and so lies inside the range s ≥ 0. The coefficient of s in the argument is 1, so the s integral has unit weight:

σ_ij = [e²τ m/(4π³ħ²d)] ∫dθ ∫dφ v_i v_j, 
with θ from −π to π, φ from 0 to 2π, and v_i, v_j taken on the Fermi surface.

The range of the two angles has the area 4π². Denote the uniform average over it by ⟨…⟩. Then

σ_ij = e² g τ ⟨v_i v_j⟩, g = m/(πħ²d).

The quantity g is the density of states per volume and energy at EF, both spins included. To see this, replace v_i v_j by 1 in the same integral, without the factor e²τ. The result is g. It depends neither on t nor on EF.

The weight is uniform in θ although the radius varies. The reason is that k dk is proportional to ds: a wider ring has a longer circumference, but its states are spread over a thinner shell per unit energy.

5. Velocities

From v = ∇E/ħ:

v_x = (ħk/m) cos φ
v_y = (ħk/m) sin φ
v_z = (2td/ħ) sin θ.

The mixed averages vanish. For xy the φ average of cos φ sin φ is zero. For xz and yz the φ averages of cos φ and sin φ are zero. The tensor is diagonal, and σ_yy = σ_xx because cos²φ and sin²φ have the same average.

6. In-plane conductivity

On the Fermi surface

ħ²k²/m² = 2s/m = (2/m)(EF + 2t cos θ).

The φ average of cos²φ is 1/2, and the θ average of cos θ is 0:

⟨v_x²⟩ = (1/2)(2/m)(EF + 0) = EF/m = vF²/2.

The last step uses EF = m vF²/2. Therefore

σ_xx = e² g τ EF/m = e²τ EF/(πħ²d).

Insert EF = ħ²kF²/(2m):

σ_xx = e²τ kF²/(2πmd).

With n = kF²/(2πd) this is the Drude form

σ_xx = n e²τ/m.

With l = ħkFτ/m, that is τ/m = l/(ħkF), and h = 2πħ, it becomes

σ_xx = (e²/h) kF l/d.

The product σ_xx d is the sheet conductance of one layer. It equals kF l in units of e²/h. At fixed EF the tunnelling energy t does not appear, since the larger in-plane velocities near θ = 0 compensate the smaller ones near θ = ±π.

7. Conductivity across the layers

The average of sin²θ over a period is 1/2:

⟨v_z²⟩ = (4t²d²/ħ²)(1/2) = 2t²d²/ħ².

Hence

σ_zz = e² · [m/(πħ²d)] · τ · 2t²d²/ħ²,

σ_zz = 2e² m t² d τ/(πħ⁴).

The Fermi energy has dropped out. Both factors that could carry it, g and ⟨v_z²⟩, are independent of EF as long as EF > 2t. Adding electrons at fixed t, d, m and τ thus raises σ_xx in proportion to EF and leaves σ_zz unchanged.

To compare the units with those of σ_xx, write

σ_zz = (e²/h) · 4m t² d τ/ħ³.

The factor m t² d τ/ħ³ is an inverse length, as kF l/d is.

8. Anisotropy

The common factor e² g τ cancels:

σ_zz/σ_xx = ⟨v_z²⟩/⟨v_x²⟩ = (2t²d²/ħ²)/(vF²/2),

σ_zz/σ_xx = [2td/(ħvF)]².

The bracket is the largest v_z on the Fermi surface, 2td/ħ, divided by vF. The relaxation time has cancelled, because premise (d) gives both directions the same τ.

The ratio can also be read from the shape of the Fermi surface. Let k_b be the largest radius (θ = 0) and k_n the smallest (θ = ±π). From section 2

k_b² − k_n² = (2m/ħ²)[(EF + 2t) − (EF − 2t)] = 8mt/ħ².

Solve for t and insert it, with vF = ħkF/m:

2td/(ħvF) = 2mtd/(ħ²kF) = d(k_b² − k_n²)/(4kF).

So

σ_zz/σ_xx = [d(k_b² − k_n²)/(4kF)]².

The mass and the tunnelling energy no longer appear separately: the two extreme radii and the period fix the anisotropy. Here kF² = (k_b² + k_n²)/2.

9. Check of σ_zz by shifting the Fermi sea

The first-order solution of section 3 consists of the first two terms of a Taylor expansion:

f0 + (eτ/ħ) F·∇f0 ≈ f0(k + eτF/ħ).

To first order in F, the occupied region is therefore displaced by −eτF/ħ. Take F along z and set

a = eτFd/ħ.

At height θ the occupied cross-section is now πk_S(θ + a)². The current of the displaced sea is

j_z = −e [2/(2π)³] (1/d) ∫ (2td/ħ) sin θ · π(2m/ħ²)[EF + 2t cos(θ + a)] dθ.

The EF term vanishes because sin θ averages to zero. For the other term use

∫ sin θ cos(θ + a) dθ = −π sin a,

with θ from −π to π. This follows from cos(θ + a) = cos θ cos a − sin θ sin a. Collecting factors,

j_z = [2e m t²/(πħ³)] sin a.

This expression serves here through its term linear in F, the order to which the displaced sea agrees with the solution. With sin a → a,

j_z = [2e m t²/(πħ³)] (eτd/ħ) F = [2e² m t² d τ/(πħ⁴)] F.

The coefficient of F is σ_zz as found in section 7. The sign is positive, so the current flows along the field.

10. Why EF > 2t is needed

Let −2t < EF < 2t, with all other premises kept. Then EF + 2t cos θ is positive for |θ| < θ0, where

cos θ0 = −EF/(2t), 0 < θ0 < π.

Outside this range the delta function has no root with s ≥ 0. The Fermi surface is closed, and the θ integrals run from −θ0 to θ0:

∫ sin²θ dθ = θ0 − sin θ0 cos θ0,

∫ (EF + 2t cos θ) dθ = 4t(sin θ0 − θ0 cos θ0).

The prefactor of σ_ij and the φ integrals are treated as before. The integrand for zz is 2π(4t²d²/ħ²) sin²θ. The one for xx is (2π/m)(EF + 2t cos θ). The ratio becomes

σ_zz/σ_xx = (mtd²/ħ²) · (θ0 − sin θ0 cos θ0)/(sin θ0 − θ0 cos θ0).

Two limits:

θ0 → π (EF → 2t from below): the fraction tends to 1, and the ratio to mtd²/ħ². The open-surface result, written as 2mt²d²/(ħ²EF), has the same value at EF = 2t. The two expressions join continuously.

θ0 → 0 (EF → −2t): the fraction tends to 2, and the ratio to 2mtd²/ħ². Near kz = 0 the miniband has the mass m_z = ħ²/(2td²), so this limit is m/m_z, the anisotropy of an ellipsoidal Fermi surface.

The formula of section 8 thus belongs to the open surface. Below EF = 2t it must be replaced by the expression with θ0.

11. Numerical illustration: a model superlattice

All parameters are assumed values of a model:

m = 0.07 electron masses
d = 8 nm
t = 3 meV
EF = 20 meV, counted from the miniband centre
τ = 0.5 ps

The condition EF > 2t holds, since 2t = 6.0 meV. The formulas are evaluated in the limit T → 0.

Fermi surface:

kF = √(2m EF)/ħ = 0.192 nm⁻¹
k_b = 0.219 nm⁻¹, k_n = 0.160 nm⁻¹
n = kF²/(2πd) = 7.31 × 10¹⁷ cm⁻³

In-plane motion:

vF = ħkF/m = 3.17 × 10⁵ m/s
l = vF τ = 159 nm
kF l = 30.4

Conductivities:

σ_xx = (e²/h) kF l/d = 1.47 × 10⁵ S/m
σ_zz = 2e² m t² d τ/(πħ⁴) = 7790 S/m

Anisotropy:

2td/(ħvF) = 0.230
σ_zz/σ_xx = [2td/(ħvF)]² = 0.0529

In this model the layers conduct 18.9 times better along their plane than across it. The radii k_b and k_n inserted into the geometric formula of section 8 give the same ratio, 0.0529.